Vanishing one-electron correlation in the B95, PKZB and TPSS meta-GGAs

1. What is to be shown

Consider all quantum states that have a given electron density. One of them minimizes the sum of the kinetic energy and the electron–electron repulsion. Another, the Kohn–Sham state, minimizes the kinetic energy alone. The correlation energy E_c is the value of that sum in the first state minus its value in the second. With one electron there is no repulsion, the two minimizations coincide, and E_c = 0. A nonzero value that an approximate functional returns for one electron is called self-correlation.

The functionals treated here write E_c as an integral over space of an energy built from local information. The local spin-density approximation (LSDA) uses the two spin densities. A generalized gradient approximation (GGA) adds their gradients. A meta-GGA adds the kinetic-energy density of the orbitals. We examine three meta-GGA correlation functionals: Becke 95 (B95), Perdew–Kurth–Zupan–Blaha (PKZB) and Tao–Perdew–Staroverov–Scuseria (TPSS).

The result is that all three give E_c = 0 for the spin-up ground state of the hydrogen atom, and for the hydrogenic model of a donor in a semiconductor, while all three keep the correlation energy of the uniform electron gas. Route 1 proves the zero point by point from the form of the orbital. Route 2 proves it from an energy balance and a chain of inequalities, without using the form of the orbital.

2. System and conventions

We use Hartree atomic units: lengths in Bohr radii and energies in hartree. The nucleus is fixed and the treatment is nonrelativistic. The hydrogen Hamiltonian is −½∇² − 1/r, and its ground state has the energy and density

E₀ = −1/2,   n(r) = e^(−2r)/π.   (1)

The same equations describe a model donor. Take one electron in an isotropic parabolic band with an assumed effective mass m* of 0.3 electron masses, and divide every Coulomb interaction by an assumed dielectric constant κ = 12. Multiply the unit of length by κmₑ/m* and the unit of energy by m*/(mₑκ²), where mₑ is the electron mass. In these units both the Hamiltonian and the electron–electron repulsion take their atomic form. The effective Bohr radius is 2.12 nm, the effective hartree is 56.7 meV, and the binding energy of the model donor is 28.3 meV. For the donor, the orbital is the envelope function and every constant of a functional is read in the effective units.

Let σ denote the spin, ↑ or ↓. The normalized orbitals ψ_iσ have occupations f_iσ between 0 and 1. The density and the kinetic-energy density of each spin channel are

n_σ = Σ_i f_iσ |ψ_iσ|²,   τ_σ = ½ Σ_i f_iσ |∇ψ_iσ|².   (2)

The totals are n = n↑ + n↓ and τ = τ↑ + τ↓. With the factor ½ included, the integral of τ is the kinetic energy T.

The von Weizsäcker kinetic-energy density is built from the density without reference to orbitals. For one channel and for the total it is

τW_σ = |∇n_σ|²/(8n_σ),   τW = |∇n|²/(8n).   (3)

The three functionals compare τ with τW, either as a difference or as a ratio:

D_σ = 2(τ_σ − τW_σ),   z_σ = τW_σ/τ_σ,
z = τW/τ,   z̄ = (τW↑ + τW↓)/τ.   (4)

Below, ε is an energy per electron and e = nε is an energy per volume, so that E_c = ∫ e d³r. In a sum over spins, the term of an empty channel is dropped.

3. The functionals

Two building blocks

Let ε_unif(n↑, n↓) be the correlation energy per electron of the uniform gas. The LSDA is E_c = ∫ n ε_unif d³r. We need its values for the fully polarized gas and for the unpolarized gas, and for both we take the Perdew–Wang form

ε_unif = −2(1 + a₁r_s) A ln[1 + 1/(2QA)],
Q = b₁r_s^(1/2) + b₂r_s + b₃r_s^(3/2) + b₄r_s².   (5)

Here r_s = [3/(4πn)]^(1/3) is the radius of a sphere that holds one electron. The constants that define the form are:

Constant | Fully polarized | Unpolarized
A | 0.015545 | 0.031091
a₁ | 0.20548 | 0.21370
b₁ | 14.1189 | 7.5957
b₂ | 6.1977 | 3.5876
b₃ | 3.3662 | 1.6382
b₄ | 0.62517 | 0.49294

All are positive, so ε_unif is negative at every positive density.

The second building block is the Perdew–Burke–Ernzerhof (PBE) GGA. Its correlation energy per electron can be written

ε_PBE = γφ³ ln[1 − (1 − e^(−w))/(1 + y + y²)],   (6)

where

w = −ε_unif/(γφ³),   y = (β/γ) t²/(e^w − 1),
t² = π|∇n|²/(16φ²k_F n²),   k_F = (3π²n)^(1/3).

The spin factor is φ = ½[(1 + ζ)^(2/3) + (1 − ζ)^(2/3)], with the polarization ζ = (n↑ − n↓)/n. The constants are γ = (1 − ln 2)/π² and β = 0.066725. We write ε_PBE(n↑, n↓) with the gradients understood. Thus ε_PBE(n_σ, 0) is evaluated as though channel σ were the whole system.

Because w > 0 and y ≥ 0, the argument of the logarithm in (6) lies between e^(−w) and 1. It equals e^(−w) when the gradient vanishes. Therefore

ε_unif ≤ ε_PBE < 0,   (7)

with equality on the left at zero gradient. The LSDA and PBE integrands are negative wherever there is density, so neither functional can give zero for hydrogen.

B95

B95 divides the uniform-gas correlation into an opposite-spin part and two same-spin parts, and multiplies each by its own factor. With the scaled gradient χ_σ = |∇n_σ|/n_σ^(4/3), the opposite-spin part is

e_opp = [n ε_unif(n↑, n↓) − Σ_σ n_σ ε_unif(n_σ, 0)] / [1 + c_opp(χ↑² + χ↓²)].   (8)

The same-spin part of channel σ is

e_σσ = (D_σ/D_σ^unif) n_σ ε_unif(n_σ, 0) / (1 + c_ss χ_σ²)².   (9)

Here D_σ^unif = λ n_σ^(5/3), with λ = (3/5)(6π²)^(2/3). The constants are c_opp = 0.0031 and c_ss = 0.038. The full energy per volume is e_B95 = e_opp + e↑↑ + e↓↓.

PKZB

PKZB starts from PBE and subtracts the PBE correlation of each spin channel taken separately, with a weight set by z_σ:

ε_PKZB = ε_PBE(n↑, n↓)(1 + C z̄²) − (1 + C) Σ_σ z_σ² (n_σ/n) ε_PBE(n_σ, 0).   (10)

The constant is C = 0.53.

TPSS

TPSS uses a revised form of (10), in which the single ratio z replaces both z̄ and z_σ:

ε_rev = ε_PBE(n↑, n↓)(1 + C z²) − (1 + C) z² Σ_σ (n_σ/n) ε̃_σ.   (11)

The symbol ε̃_σ stands for the algebraically larger of ε_PBE(n_σ, 0) and ε_PBE(n↑, n↓). In (11), C is a bounded function of ζ and of a scaled gradient of ζ, and it equals the PKZB constant when ζ = 0 throughout space. The TPSS energy per electron is

ε_TPSS = ε_rev (1 + d ε_rev z³),   (12)

with d = 2.8 per hartree, so that d ε_rev is a pure number.

The uniform-gas limit

In a uniform gas all density gradients vanish and τ_σ is positive in each occupied channel. Hence z, z̄ and z_σ are zero. Equations (10) to (12) reduce to ε_PBE, which equals ε_unif by (7).

For B95 we also need the value of τ_σ. The orbitals are plane waves with wave numbers q up to a Fermi value q_σ. Counting them with the weight d³q/(2π)³ gives

n_σ = q_σ³/(6π²),   2τ_σ = q_σ⁵/(10π²) = λ n_σ^(5/3).

Since τW_σ = 0, this says D_σ = D_σ^unif. The gradient denominators in (8) and (9) equal 1. The same-spin parts then restore what was subtracted in (8), and e_B95 = n ε_unif. All three functionals therefore return the uniform-gas correlation energy. For PKZB and TPSS, vanishing gradients and positive τ_σ are sufficient. For B95 the argument also uses the uniform-gas value of τ_σ.

The functionals with an empty spin-down channel

Both routes start from the form that the definitions take when n↓ = 0. In that case n = n↑, τ = τ↑ and z = z̄ = z↑. Abbreviate

ε₁ = ε_unif(n, 0),   ε_P = ε_PBE(n, 0),
χ = |∇n|/n^(4/3),   g = τ − τW.

We call g the kinetic excess. By (4), D↑ = 2g and 1 − z = g/τ.

The numerator of (8) becomes nε₁ − nε₁ = 0. Its denominator is at least 1, whatever value is assigned to χ↓. The opposite-spin part is therefore zero, and the spin-up part of (9) remains:

e_B95 = 2g ε₁ / [λ n^(2/3) (1 + c_ss χ²)²].   (13)

In (10) the sum has one term, with weight n↑/n = 1. The same holds in (11), where ε̃↑ is the larger of two equal numbers and so equals ε_P. Both expressions become

ε_PKZB = ε_rev = ε_P [1 + C z² − (1 + C) z²] = ε_P (1 − z²).   (14)

The coefficient C has cancelled at each point, so its value and its dependence on position do not matter. Inserting (14) in (12) gives

ε_TPSS = ε_P (1 − z²) [1 + d ε_P (1 − z²) z³].   (15)

Equations (13) to (15) hold for any number of spin-up electrons. The fact that there is one electron has not yet been used.

4. Route 1: a local identity for one orbital

The method is to compute τ and τW from the same orbital and compare them at each point.

Step 1. Separate amplitude and phase. Let the electron occupy one spin-up orbital with occupation 1. Wherever the orbital is nonzero, write it as ψ = R e^(iθ), with a positive amplitude R and a real phase θ. Its gradient is

∇ψ = (∇R + iR∇θ) e^(iθ).

The two terms in the bracket are its real and imaginary parts, so their squares add. Equation (2) gives

τ = ½|∇R|² + ½R²|∇θ|².   (16)

Step 2. Compute τW. The density is n = R², so ∇n = 2R∇R. Equation (3) gives

τW = 4R²|∇R|²/(8R²) = ½|∇R|².   (17)

The von Weizsäcker term is thus the part of τ that comes from the variation of the amplitude.

Step 3. Subtract. The kinetic excess of one orbital is the part that comes from the variation of the phase:

g = ½ n|∇θ|².   (18)

Step 4. Take a real orbital. Its phase is 0 where it is positive and π where it is negative, so ∇θ = 0 away from its nodes. A constant overall phase factor changes nothing. We assume that the points where ψ or ∇ψ vanishes fill zero volume, so that they do not contribute to an integral. At all other points

τ = τW,   D↑ = 0,   z = 1.   (19)

Step 5. Insert (19) in the functionals. In B95 the same-spin factor D↑/D↑^unif is zero, while the other factors in (9) are finite at each such point. The opposite-spin part is already zero, so e_B95 = 0, as (13) also shows.

In PKZB the first term of (10) becomes (1 + C)ε_P. The subtracted term also becomes (1 + C)ε_P. They cancel for any C, in agreement with the factor 1 − z² in (14). The same cancellation gives ε_rev = 0.

In TPSS the multiplier 1 + d ε_rev z³ becomes 1 for any d, and it multiplies ε_rev = 0. All three integrands vanish, and hence

E_c(B95) = E_c(PKZB) = E_c(TPSS) = 0.   (20)

Step 6. Apply this to hydrogen. The ground-state orbital ψ = e^(−r)/√π is real and has no nodes. Its radial derivative is −ψ, so τ = ψ²/2 = n/2. The radial derivative of the density is −2n, so τW = 4n²/(8n) = n/2. The two agree at every r > 0, which confirms (19) and establishes (20) for the atom and for the model donor.

The Hamiltonian was not used in Steps 1 to 5. Equation (20) therefore also holds for the real 2s orbital, whose node is a surface of zero volume. It holds as well for a real donor orbital that has been distorted by a gate field, under the same condition on its zeros.

5. Route 2: an energy balance and a bound

The method is to bound |E_c| by a multiple of the integrated kinetic excess, and then to find that integral from the total energy. The inputs are the density and the energy in (1).

Let the electron be spin-up, but allow it to be shared among any number of orbitals, real or complex, with occupations f_i that sum to 1. Require that the density be the one in (1) and that the mean energy E be finite. Nothing else is assumed about the orbitals.

Step 1. Show that the kinetic excess cannot be negative. Define the real vector field u = ∇n/(2n), and consider

S = ½ Σ_i f_i |∇ψ_i − uψ_i|².

This is a sum of squares with nonnegative weights, so S ≥ 0. Expanding the squares gives

S = τ − u · Σ_i f_i Re(ψ_i* ∇ψ_i) + ½|u|² n.

Differentiating the density in (2) shows that the sum in the middle term equals ∇n/2. The middle term is then −|∇n|²/(4n), and the last term is |∇n|²/(8n). Together they make −τW. Thus S = g, and

g ≥ 0.   (21)

The density (1) has |∇n| = 2n, so τW = n/2. It follows from (21) that

τ ≥ n/2,   0 < z ≤ 1.   (22)

Step 2. Find the integral of g from the energy. The potential energy is fixed by the density:

U = −∫ (n/r) d³r = −4 ∫₀^∞ r e^(−2r) dr = −1.

The kinetic energy is therefore T = E − U = E + 1. The density also fixes the integral of τW, which is ∫ (n/2) d³r = 1/2. Subtracting gives

∫ g d³r = E + 1 − 1/2 = E − E₀.   (23)

For a state with this density, the integrated kinetic excess is the energy above the ground state.

Step 3. Bound the building blocks. Apply ln(1 + x) ≤ x to (5), with the constants of the fully polarized gas:

|ε₁| ≤ 1/Q + a₁r_s/Q.

The density is largest at the nucleus, where r_s takes its smallest value, r₀ = (3/4)^(1/3). Since Q increases with r_s, the first term is at most 1/Q(r₀). Since Q ≥ b₂r_s, the second is at most a₁/b₂. Combining this with (7), we have at every point

|ε_P| ≤ |ε₁| ≤ M,   M = 1/Q(r₀) + a₁/b₂.   (24)

The value is M = 0.0776 hartree.

Step 4. Bound B95. For any s ≥ 0, (1 + s)² ≥ 4s, because the difference is (1 − s)². For the density (1), χ² = 4/n^(2/3). Taking s = c_ss χ² gives

n^(2/3) (1 + c_ss χ²)² ≥ 16 c_ss.

The denominator of (13) thus stays above a positive constant, even far from the nucleus where n tends to zero. With (21) and (24),

|e_B95| ≤ K_B95 g,   K_B95 = M/(8λ c_ss).   (25)

Step 5. Bound PKZB. By (22), 1 + z ≤ 2 and 1/τ ≤ 2/n. Therefore

0 ≤ 1 − z² = (1 + z) g/τ ≤ 4g/n.

Multiplying (14) by n and using (24) gives

|e_PKZB| ≤ K_PKZB g,   K_PKZB = 4M.   (26)

Step 6. Bound TPSS. By (14), ε_rev obeys the same bound as ε_PKZB, and also |ε_rev| ≤ M. Since z³ ≤ 1, the square bracket in (15) has a magnitude of at most 1 + dM. Hence

|e_TPSS| ≤ K_TPSS g,   K_TPSS = 4M(1 + dM).   (27)

Step 7. Integrate. The magnitude of an integral is at most the integral of the magnitude. Each K is independent of position, so (23) turns (25) to (27) into

|E_c| ≤ K (E − E₀).   (28)

Each K relates two energies and is a pure number, the same for the atom and for the model donor:

K_B95 = 0.0280,   K_PKZB = 0.310,   K_TPSS = 0.378.

The ground state has the density (1) and the energy E = E₀. The right side of (28) is then zero, and a magnitude that cannot exceed zero is zero. Thus E_c = 0 for B95, PKZB and TPSS, which is the result (20).

6. The size of the self-correlation that is removed

Insert the density (1), with n↓ = 0, in (5) and (6), and integrate with the volume element 4πr² dr. The numerical integrals here and below run out to r = 15. The last column converts the result with the effective hartree of the model donor.

Functional | E_c (hartree) | Hydrogen (eV) | Model donor (meV)
LSDA | −0.0222 | −0.604 | −1.26
PBE | −0.00598 | −0.163 | −0.339
B95, PKZB, TPSS | 0 | 0 | 0

The LSDA self-correlation amounts to 4.4 percent of the binding energy, and that of PBE to 1.2 percent. These fractions are the same for the atom and the model donor, because both energies scale with the same unit. PBE lies between the LSDA and zero, as (7) requires.

7. What each route assumes

Premises common to both

Both routes use the definitions (8) to (12), the gradient form (2) of the kinetic-energy density, and an empty spin-down channel. They share the algebra that leads to (13) to (15). In both, the zero is independent of the values of C and d and of the positive constants c_opp and c_ss. It results from the structure of the functionals, and no constant has to be tuned to obtain it.

Both routes concern the correlation energy. The Hartree and exchange energies enter neither argument, so no conclusion about their sum follows.

Premises of Route 1

Route 1 assumes that the electron occupies a single differentiable orbital that is real up to a constant phase, and that the zeros of the orbital and of its gradient fill zero volume. Of ε_unif and ε_PBE it requires that they be finite at each point.

It assumes no particular potential or density, and the orbital need not be an eigenstate. Its conclusion is that the integrand vanishes point by point for every such orbital. Consequently, adding one of these correlation energies to an energy that is minimized over such orbitals changes neither the minimum nor the minimizing orbital.

Premises of Route 2

Route 2 assumes the Coulomb potential, the density (1) and the ground-state energy E₀. The density enters through its potential energy, through its maximum at the nucleus, and through the relation |∇n| = 2n. The route also needs a bound on ε₁ and ε_P that holds throughout space, and it needs c_ss > 0 for the constant in (25) to be finite.

It does not assume a single orbital or a real one, and it never substitutes z = 1. In return for being tied to one density, it covers states that Route 1 does not. By (28), any spin-up state with that density has a self-correlation no larger in magnitude than K times its energy above the ground state.

Dropping the real orbital, or the ground-state energy

Consider the trial orbital ψ = e^(ikx) e^(−r)/√π, where x is a Cartesian coordinate and k is a constant. It holds one spin-up electron and has the density (1). It violates the premise of Route 1 because its phase varies. Equation (18) gives g = k²n/2, and so

z = 1/(1 + k²),   E − E₀ = k²/2.

The second relation follows from (23), and shows that the condition E = E₀ of Route 2 is violated too. Since z is the same at every point, (14) integrates to

E_c(PKZB) = [1 − 1/(1 + k²)²] E_c(PBE).

For k = 0.5, the ratio is z = 0.800. Integrating (13) to (15) gives the following values, listed with the bound (28):

Functional | E_c (hartree) | Bound on the magnitude (hartree)
B95 | −8.17 × 10⁻⁴ | 0.00350
PKZB | −0.00215 | 0.0388
TPSS | −0.00214 | 0.0472

All three are nonzero and respect the bound. The same n and τ result if the electron is shared between the real and imaginary parts of this orbital, each normalized and given an occupation equal to its original squared norm. That mixture of two real orbitals has the same self-correlation. Route 1 therefore needs the orbital to be both real and single.

Dropping the empty spin channel

Now put half an electron of each spin into the real ground-state orbital, so that n↑ = n↓ = n/2. The density and the energy are still those in (1). Each channel holds one real orbital, so D_σ = 0 and z = z̄ = z_σ = 1. The same-spin parts of B95 vanish, but its opposite-spin part remains:

e_B95 = n [ε_unif(n/2, n/2) − ε_unif(n/2, 0)] / (1 + 2c_opp χ↑²).

In PKZB the two terms of (10) now contain different PBE energies:

ε_PKZB = (1 + C) [ε_PBE(n/2, n/2) − ε_PBE(n/2, 0)].

For TPSS, ε̃↑ replaces ε_PBE(n/2, 0) in this expression to give ε_rev, which is then inserted in (12). The integrals are:

Functional | E_c (hartree) | Model donor (meV)
B95 | −0.0142 | −0.803
PKZB | −0.0170 | −0.962
TPSS | −0.0158 | −0.895

All three are negative. The condition τ = τW is therefore not sufficient without n↓ = 0, just as the trial orbital with a varying phase shows that n↓ = 0 is not sufficient without τ = τW. When both conditions hold, the B95, PKZB and TPSS correlation energies are zero.